# A failing check and its repair

Subject: Silanol traps and the missing electron channel on bare silicon dioxide.

```python
"""
Why an organic film on bare SiO2 may show no electron channel.

Result under test: the gate fixes the total electron density N; silanol traps
(density Nt, depth D below the LUMO) leave a mobile density n that is
negligible while N < Nt and D >> kT.  A hydroxyl-free buffer protects the
channel by slowing tunnelling to the silanols, not by removing their energy gain.

Symbols: Ns molecular sites per area, p trapped electrons per area,
V gate voltage above flat band, S tunnelling exponent, phi barrier height.
Electrostatics and tunnelling use atomic units; site statistics use eV and cm^-2.
Material parameters are rough typical values, not measurements.
"""
import numpy as np
from math import pi, exp, log, sqrt
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, expit

# ---- unit conversions to atomic units
BOHR = sc.physical_constants["Bohr radius"][0]
EV = 1 / sc.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / BOHR
PER_CM2 = (BOHR * 100) ** 2
MV_CM = 1e8 / sc.physical_constants["atomic unit of electric field"][0]
KB = sc.k / sc.e                      # eV/K

# ---- example parameters
eps_ox, eps_buf, eps_org = 3.9, 2.65, 3.0
d_ox, d_buf = 300.0, 50.0             # nm
V_gate, temperature = 60.0, 300.0     # V, K
Ns, Nt = 2e14, 1e14                   # cm^-2
aff_org, aff_trap, aff_buf = 3.2, 3.8, 1.2   # eV
gap = 2.6                             # eV
F_bd_ox, F_bd_buf = 10.0, 5.0         # MV/cm
attempt = 1e13                        # 1/s
day = 1e5                             # s, about one day
sigma = 0.10                          # eV, width of LUMO disorder
mobility, width_ratio, V_drain = 1e-3, 1000.0, 5.0   # cm2/Vs, 1, V
kT = KB * temperature
depth = aff_trap - aff_org
phi = aff_org - aff_buf


def channel_density(volts, trapped, ox_nm, buf_nm):
    """Mobile sheet density (cm^-2) with electrons trapped on the oxide."""
    ox = 4 * pi * ox_nm * NM / eps_ox
    buf = 4 * pi * buf_nm * NM / eps_buf
    return (volts * EV - trapped * PER_CM2 * ox) / (ox + buf) / PER_CM2


def buffer_field(n):
    """Field in the buffer, MV/cm, for mobile density n in cm^-2."""
    return 4 * pi * n * PER_CM2 / eps_buf / MV_CM


def free_density(N, sites, traps, D, kt):
    """Mobile density from the quadratic of the two-level site model."""
    b = exp(-D / kt)
    qa = sites + traps - N
    qb = sites * b + traps - N * (1 + b)
    root = sqrt(qb * qb + 4 * qa * N * b)
    x = 2 * N * b / (qb + root) if qb > 0 else (root - qb) / (2 * qa)
    return sites * x / (1 + x)


def tunnel_exponent(barrier, field, thick, mass=1.0):
    """WKB exponent; barrier eV, field MV/cm, thickness nm."""
    h, f, d = barrier * EV, field * MV_CM, thick * NM
    rest = max(h - f * d, 0.0)
    return 4 * sqrt(2 * mass) / (3 * f) * (h ** 1.5 - rest ** 1.5)


# ---- test: electrostatics against a finite-difference Poisson solution in SI
def poisson_density(volts, trapped, ox_nm, buf_nm):
    m_ox, m = int(ox_nm), int(ox_nm + buf_nm)       # cells of 1 nm
    h = 1e-9
    eps = np.where(np.arange(m) < m_ox, eps_ox, eps_buf)
    mat, rhs = np.zeros((m + 1, m + 1)), np.zeros(m + 1)
    mat[0, 0] = mat[m, m] = 1.0
    rhs[0] = volts
    for i in range(1, m):
        mat[i, i - 1], mat[i, i + 1] = eps[i - 1], eps[i]
        mat[i, i] = -eps[i - 1] - eps[i]
    rhs[m_ox] += sc.e * trapped * 1e4 * h / sc.epsilon_0
    pot = np.linalg.solve(mat, rhs)
    return sc.epsilon_0 * eps[-1] * (pot[-2] - pot[-1]) / h / sc.e / 1e4


for trapped in (0.0, 1e12, 3e12):
    ref = poisson_density(V_gate, trapped, d_ox, d_buf)
    assert abs(channel_density(V_gate, trapped, d_ox, d_buf) / ref - 1) < 1e-6


# ---- test: site statistics against an explicit canonical sum
def canonical_density(N, traps, D, kt, area=1e-9):
    """Mean mobile density from all ways to place K electrons on a patch."""
    ms, mt, K = (int(round(q * area)) for q in (Ns, traps, N))
    k = np.arange(max(0, K - mt), K + 1)
    lnw = (-gammaln(k + 1) - gammaln(ms - k + 1) - gammaln(K - k + 1)
           - gammaln(mt - K + k + 1) + (K - k) * D / kt)
    w = np.exp(lnw - lnw.max())
    return float((w * k).sum() / w.sum()) / area


for N, traps, D in ((4e12, 1e14, 0.15), (4e12, 2e12, 0.30),
                    (4e12, 1e14, 0.02), (2e13, 1e14, 0.10)):
    ref = canonical_density(N, traps, D, kT)
    assert abs(free_density(N, Ns, traps, D, kT) / ref - 1) < 2e-3
# deep-trap limits, again against the explicit sum (finite patch: 0.1 percent)
ref = canonical_density(4e12, 1e14, depth, kT)
assert abs(Ns * exp(-depth / kT) * 4e12 / (1e14 - 4e12) / ref - 1) < 1e-3
ref = canonical_density(4e12, 1e12, depth, kT)
assert abs((4e12 - 1e12) / ref - 1) < 1e-3

# ---- bare oxide
N_bare = channel_density(V_gate, 0, d_ox, 0)
F_ox = V_gate / d_ox * 10                       # V/nm to MV/cm
N_bd = eps_ox * F_bd_ox * MV_CM / (4 * pi) / PER_CM2
n_bare = free_density(N_bare, Ns, Nt, depth, kT)
V_threshold = Nt * PER_CM2 * 4 * pi * d_ox * NM / eps_ox / EV
assert n_bare < 1e-6 * N_bare
assert free_density(N_bd, Ns, Nt, depth, kT) < 1e-6 * N_bd
# threshold law: extrapolate the mobile density of a lightly trapped oxide
few = 2e12
volts = np.array([60.0, 80.0])
dens = [free_density(channel_density(v, 0, d_ox, 0), Ns, few, depth, kT)
        for v in volts]
slope, offset = np.polyfit(volts, dens, 1)
assert abs(-offset / slope / (V_threshold * few / Nt) - 1) < 1e-4


# ---- energetic disorder of the LUMO (Gaussian of width s)
def gaussian_filling(mu, s, kt):
    u = np.linspace(-9, 9, 6001)
    g = np.exp(-u * u / 2)
    return float((g * expit((mu - s * u) / kt)).sum() / g.sum())


def disordered_density(N, s, kt):
    def excess(mu):
        return (Ns * gaussian_filling(mu, s, kt)
                + Nt * expit((mu + depth) / kt) - N) / N
    mu = brentq(excess, -1.5, 0.5, xtol=1e-13)
    return Ns * gaussian_filling(mu, s, kt)


assert abs(disordered_density(N_bare, 1e-3, kT) / n_bare - 1) < 3e-3
n_dis = disordered_density(N_bare, sigma, kT)
# dilute limit; a few percent of state filling remains
assert abs(n_dis / n_bare / exp(sigma ** 2 / (2 * kT ** 2)) - 1) < 0.05
n_hot = disordered_density(N_bare, sigma, KB * 350)


# ---- affinity at which half of the induced electrons stay mobile
def edge_affinity(s):
    half = N_bare / 2
    mu = brentq(lambda m: Ns * gaussian_filling(m, s, kT) / half - 1, -1.5, 0.5)
    f = half / Nt
    return aff_trap + mu + kT * log((1 - f) / f)


edge_sharp, edge_dis = edge_affinity(0.0), edge_affinity(sigma)
check = free_density(N_bare, Ns, Nt, aff_trap - edge_sharp, kT)
assert abs(check / (N_bare / 2) - 1) < 1e-6

# ---- hole accumulation at the opposite gate voltage (energies from the LUMO)
mu_h = brentq(lambda m: (Ns * expit((-gap - m) / kT)
                         - Nt * expit((m + depth) / kT)) / N_bare - 1,
              -3.5, -1.0, xtol=1e-13)
holes = Ns * expit((-gap - mu_h) / kT)
log_occ = (mu_h + depth) / kT / log(10)
assert abs(holes / N_bare - 1) < 1e-6


# ---- test: tunnelling exponent against a numerical Schroedinger solution
def log_transmission(barrier, field, thick, kinetic=0.5):
    h, f, d, e0 = barrier * EV, field * MV_CM, thick * NM, kinetic * EV
    k_in, k_out = sqrt(2 * e0), sqrt(2 * (e0 + f * d))
    sol = solve_ivp(lambda x, y: [y[1], 2 * (h - f * x) * y[0]], (d, 0),
                    np.array([1.0, 1j * k_out]), method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incoming = abs(psi + dpsi / (1j * k_in)) / 2
    return log(k_out / k_in) - 2 * log(incoming)


N_buf = channel_density(V_gate, 0, d_ox, d_buf)
F_buf = buffer_field(N_buf)
thin = [log_transmission(phi, F_buf, d) for d in (2.0, 3.0)]
wkb = [tunnel_exponent(phi, F_buf, d) for d in (2.0, 3.0)]
assert abs((thin[0] - thin[1]) / (wkb[1] - wkb[0]) - 1) < 0.05
# the WKB exponent omits a prefactor of order one to ten
thick = [log_transmission(phi, F_buf, d) for d in (12.0, 15.0)]
assert abs(thick[0] - thick[1]) < 0.3
for lnT, d in zip(thin + thick, (2.0, 3.0, 12.0, 15.0)):
    assert abs(lnT + tunnel_exponent(phi, F_buf, d)) < 2.5


# ---- loss of the channel to silanols behind the buffer
def exponent_at_bias(d, barrier=phi, mass=1.0):
    field = buffer_field(channel_density(V_gate, 0, d_ox, d))
    return tunnel_exponent(barrier, field, d, mass)


def half_time(d, frozen):
    """Time for half the channel to be lost, in units of the initial loss time."""
    n0 = channel_density(V_gate, 0, d_ox, d)
    s0 = exponent_at_bias(d)

    def mobile(y):
        return channel_density(V_gate, y * n0, d_ox, d) / n0

    def rate(t, y):
        r = mobile(y[0])
        if frozen:
            return [r]
        return [r * exp(s0 - tunnel_exponent(phi, buffer_field(r * n0), d))]

    def halved(t, y):
        return mobile(y[0]) - 0.5
    halved.terminal = True
    sol = solve_ivp(rate, (0, 1e4), [0.0], events=halved, rtol=1e-8, atol=1e-10)
    return sol.t_events[0][0]


cap_ratio = N_buf / N_bare
assert abs(half_time(d_buf, True) / (log(2) / cap_ratio) - 1) < 1e-4
half3 = half_time(3.0, False)
assert half3 > half_time(3.0, True)      # falling field slows the loss

target = log(attempt * day)


def safe_thickness(barrier, mass):
    return brentq(lambda d: exponent_at_bias(d, barrier, mass) - target, 0.5, 8)


d_safe = safe_thickness(phi, 1.0)
d_low = safe_thickness(1.5, 1.0)
d_light = safe_thickness(phi, 0.5)
V_per_field = V_gate / F_buf
F_day = brentq(lambda f: tunnel_exponent(phi, f, d_buf) - target, 1, 20)

# ---- incomplete capping of the silanols
cap_half = 1 - 0.5 * N_bare / Nt
left = free_density(N_bare, Ns, Nt * (1 - cap_half), depth, kT)
assert abs(left / N_bare - 0.5) < 1e-4


def current(n):
    return sc.e * n * mobility * width_ratio * V_drain


# ---- sizes of neglected effects
coulomb = sqrt(N_bare * PER_CM2) / ((eps_ox + eps_org) / 2) / EV
coulomb_bd = sqrt(N_bd * PER_CM2) / ((eps_ox + eps_org) / 2) / EV
layer = eps_org * kT * EV / (2 * pi * N_bare * PER_CM2) / NM
S_oxide = tunnel_exponent(aff_org - 0.9, F_ox, d_ox, 0.4)

print(f"oxide, buffer thickness: {d_ox:.0f}, {d_buf:.0f} nm")
print(f"permittivity oxide, buffer, film: {eps_ox}, {eps_buf}, {eps_org}")
print(f"gate voltage {V_gate:.0f} V, temperature {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"molecular sites Ns: {Ns:.1e} cm^-2")
print(f"silanols Nt: {Nt:.1e} cm^-2")
print(f"affinity film, trap, buffer: {aff_org}, {aff_trap}, {aff_buf} eV")
print(f"trap depth {depth:.2f} eV, buffer barrier {phi:.2f} eV")
print(f"oxide field, bare: {F_ox:.2f} MV/cm")
print(f"induced density, bare: {N_bare:.3e} cm^-2")
print(f"induced charge, bare: {N_bare * sc.e * 1e6:.3f} uC/cm2")
print(f"silanols per induced electron: {Nt / N_bare:.1f}")
print(f"active share that empties channel: {100 * N_bare / Nt:.2f} %")
print(f"density at oxide breakdown ({F_bd_ox:.0f} MV/cm): {N_bd:.3e} cm^-2")
print(f"active share needed at breakdown: {100 * N_bd / Nt:.1f} %")
print(f"threshold if all silanols active: {V_threshold:.0f} V")
print(f"oxide field at that threshold: {V_threshold / d_ox * 10:.1f} MV/cm")
print(f"Boltzmann factor b: {exp(-depth / kT):.2e}")
print(f"mobile density, bare: {n_bare:.2e} cm^-2")
print(f"same, disorder {sigma:.2f} eV: {n_dis:.2e} cm^-2")
print(f"same, disorder and 350 K: {n_hot:.2e} cm^-2")
for a in (3.2, 3.6, 3.7, 3.8, 3.9, 4.0):
    share = free_density(N_bare, Ns, Nt, aff_trap - a, kT) / N_bare
    print(f"mobile share at film affinity {a:.1f} eV: {share:.2e}")
print(f"half-mobile affinity, no disorder: {edge_sharp:.3f} eV")
print(f"half-mobile affinity, disorder: {edge_dis:.3f} eV")
print(f"film gap {gap} eV; hole density at -60 V: {holes:.3e} cm^-2")
print(f"log10 trap occupancy with holes: {log_occ:.1f}")
print(f"mobile density with buffer, initial: {N_buf:.3e} cm^-2")
print(f"buffered/bare induced density: {cap_ratio:.3f}")
print(f"field in 50 nm buffer: {F_buf:.2f} MV/cm")
print(f"attempt rate: {attempt:.0e} 1/s")
for d in (1.0, 2.0, 3.0, 5.0, d_buf):
    s = exponent_at_bias(d)
    print(f"buffer {d:.0f} nm: S = {s:.1f}, LUMO-edge loss time {exp(s) / attempt:.1e} s")
print(f"half-loss time, 3 nm: {half3 * exp(exponent_at_bias(3)) / attempt:.1e} s")
print(f"thickness for {day:.0e} s: {d_safe:.2f} nm")
print(f"same, barrier 1.5 eV: {d_low:.2f} nm")
print(f"same, tunnelling mass 0.5: {d_light:.2f} nm")
print(f"gate voltage for LUMO-edge loss time {day:.0e} s, 50 nm: {F_day * V_per_field:.0f} V")
print(f"gate voltage at buffer breakdown: {F_bd_buf * V_per_field:.0f} V")
print(f"capping that keeps half the charge: {100 * cap_half:.1f} %")
print(f"mobility {mobility} cm2/Vs, W/L {width_ratio:.0f}, drain {V_drain:.0f} V")
print(f"drain current, buffered: {current(N_buf):.2e} A")
print(f"drain current, bare: {current(n_bare):.1e} A")
print(f"drain current, bare with disorder: {current(n_dis):.1e} A")
print(f"neighbour repulsion at 60 V: {coulomb:.3f} eV")
print(f"neighbour repulsion at breakdown: {coulomb_bd:.3f} eV")
print(f"classical channel thickness: {layer:.2f} nm")
print(f"oxide tunnelling exponent (2.3 eV, mass 0.4): {S_oxide:.0f}")
print("all assertions hold")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 196, in <module>
    assert abs(thick[0] - thick[1]) < 0.3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The saturation test sent the electron from the buffer's conduction band over an abrupt drop of about 2.5 eV into a lower band. Reflection at that drop makes the transmission oscillate with thickness by up to about a factor of two each way, so the fault was in the test's exit condition, not in the tunnelling exponent. For thick buffers the electron now leaves into the buffer's own conduction band, which is the process the saturation claim describes, and the 0.3 tolerance is unchanged. The old exit is kept as an extra case, which must differ from the new one by no more than the logarithm of the wave-number ratio at the drop (plus 0.05 for the small reflection where the field ends); no other test or tolerance changes.

Repair:

```diff
@@ -176,7 +176,15 @@
 
 # ---- test: tunnelling exponent against a numerical Schroedinger solution
-def log_transmission(barrier, field, thick, kinetic=0.5):
+def log_transmission(barrier, field, thick, into_buffer_band=False, kinetic=0.5):
+    """ln of the transmission, and the wave-number ratio at the exit.
+
+    The electron leaves either into a band whose bottom lies as far below its
+    energy as on the entry side plus the field drop, or, if the barrier ends
+    inside the buffer, into the buffer's own conduction band (no band drop).
+    """
     h, f, d, e0 = barrier * EV, field * MV_CM, thick * NM, kinetic * EV
-    k_in, k_out = sqrt(2 * e0), sqrt(2 * (e0 + f * d))
+    k_in, k_far = sqrt(2 * e0), sqrt(2 * (e0 + f * d))
+    k_band = sqrt(2 * max(f * d - h, 0.0))
+    k_out = k_band if into_buffer_band else k_far
     sol = solve_ivp(lambda x, y: [y[1], 2 * (h - f * x) * y[0]], (d, 0),
                     np.array([1.0, 1j * k_out]), method="DOP853",
@@ -184,17 +192,25 @@
     psi, dpsi = sol.y[:, -1]
     incoming = abs(psi + dpsi / (1j * k_in)) / 2
-    return log(k_out / k_in) - 2 * log(incoming)
+    ratio = k_far / k_band if k_band > 0 else float("inf")
+    return log(k_out / k_in) - 2 * log(incoming), ratio
 
 
 N_buf = channel_density(V_gate, 0, d_ox, d_buf)
 F_buf = buffer_field(N_buf)
-thin = [log_transmission(phi, F_buf, d) for d in (2.0, 3.0)]
+thin = [log_transmission(phi, F_buf, d)[0] for d in (2.0, 3.0)]
 wkb = [tunnel_exponent(phi, F_buf, d) for d in (2.0, 3.0)]
 assert abs((thin[0] - thin[1]) / (wkb[1] - wkb[0]) - 1) < 0.05
+# thick buffer: entry into its conduction band no longer depends on thickness
+thick = [log_transmission(phi, F_buf, d, True)[0] for d in (12.0, 15.0)]
+assert abs(thick[0] - thick[1]) < 0.3
 # the WKB exponent omits a prefactor of order one to ten
-thick = [log_transmission(phi, F_buf, d) for d in (12.0, 15.0)]
-assert abs(thick[0] - thick[1]) < 0.3
 for lnT, d in zip(thin + thick, (2.0, 3.0, 12.0, 15.0)):
     assert abs(lnT + tunnel_exponent(phi, F_buf, d)) < 2.5
+# a band drop behind the buffer only adds interference, at most by the
+# wave-number ratio; 0.05 covers the weak reflection where the field ends
+for lnT, d in zip(thick, (12.0, 15.0)):
+    stepped, ratio = log_transmission(phi, F_buf, d)
+    assert abs(stepped - lnT) < log(ratio) + 0.05
+    assert abs(stepped + tunnel_exponent(phi, F_buf, d)) < 2.5
 
 
```

The mended program passes:

```
oxide, buffer thickness: 300, 50 nm
permittivity oxide, buffer, film: 3.9, 2.65, 3.0
gate voltage 60 V, temperature 300 K
thermal energy kT: 0.02585 eV
molecular sites Ns: 2.0e+14 cm^-2
silanols Nt: 1.0e+14 cm^-2
affinity film, trap, buffer: 3.2, 3.8, 1.2 eV
trap depth 0.60 eV, buffer barrier 2.00 eV
oxide field, bare: 2.00 MV/cm
induced density, bare: 4.311e+12 cm^-2
induced charge, bare: 0.691 uC/cm2
silanols per induced electron: 23.2
active share that empties channel: 4.31 %
density at oxide breakdown (10 MV/cm): 2.155e+13 cm^-2
active share needed at breakdown: 21.6 %
threshold if all silanols active: 1392 V
oxide field at that threshold: 46.4 MV/cm
Boltzmann factor b: 8.33e-11
mobile density, bare: 7.50e+02 cm^-2
same, disorder 0.10 eV: 1.33e+06 cm^-2
same, disorder and 350 K: 5.03e+06 cm^-2
mobile share at film affinity 3.2 eV: 1.74e-10
mobile share at film affinity 3.6 eV: 9.12e-04
mobile share at film affinity 3.7 eV: 4.17e-02
mobile share at film affinity 3.8 eV: 6.67e-01
mobile share at film affinity 3.9 eV: 9.89e-01
mobile share at film affinity 4.0 eV: 1.00e+00
half-mobile affinity, no disorder: 3.782 eV
half-mobile affinity, disorder: 3.644 eV
film gap 2.6 eV; hole density at -60 V: 4.311e+12 cm^-2
log10 trap occupancy with holes: -31.9
mobile density with buffer, initial: 3.462e+12 cm^-2
buffered/bare induced density: 0.803
field in 50 nm buffer: 2.36 MV/cm
attempt rate: 1e+13 1/s
buffer 1 nm: S = 13.9, LUMO-edge loss time 1.1e-07 s
buffer 2 nm: S = 26.8, LUMO-edge loss time 4.2e-02 s
buffer 3 nm: S = 38.3, LUMO-edge loss time 4.4e+03 s
buffer 5 nm: S = 57.2, LUMO-edge loss time 6.9e+11 s
buffer 50 nm: S = 81.7, LUMO-edge loss time 3.2e+22 s
half-loss time, 3 nm: 1.8e+04 s
thickness for 1e+05 s: 3.29 nm
same, barrier 1.5 eV: 4.51 nm
same, tunnelling mass 0.5: 5.19 nm
gate voltage for LUMO-edge loss time 1e+05 s, 50 nm: 118 V
gate voltage at buffer breakdown: 127 V
capping that keeps half the charge: 97.8 %
mobility 0.001 cm2/Vs, W/L 1000, drain 5 V
drain current, buffered: 2.77e-06 A
drain current, bare: 6.0e-16 A
drain current, bare with disorder: 1.1e-12 A
neighbour repulsion at 60 V: 0.087 eV
neighbour repulsion at breakdown: 0.194 eV
classical channel thickness: 0.20 nm
oxide tunnelling exponent (2.3 eV, mass 0.4): 75
all assertions hold
```
